# Reading a channelling tail backwards: boron in silicon

Boron is implanted at 20 keV into three silicon wafers. Wafers A and B are crystalline, with the beam along a channel axis normal to the surface. Wafer C was first amorphised with germanium to a depth beyond $x_1$. The task is to infer four parameters:

- the stopping coefficient $k$ in the channel,
- the dechannelling length $L$,
- the probability $f_0$ that an ion enters a channel of the undamaged crystal,
- the dose scale $Q_0$ on which damage closes the channels.

## The data

These values were made for the exercise and rounded as data are. $N(x)$ is the boron per unit area lying deeper than $x$, with $x_1$ = 220 nm and $x_2$ = 360 nm.

| Wafer | Dose (cm⁻²) | Reading | Value |
|---|---|---|---|
| A | $Q$ = 2 × 10¹⁴ | $N_1=N(x_1)$ | 1.01 × 10¹³ cm⁻² |
| A | $Q$ = 2 × 10¹⁴ | $N_2=N(x_2)$ | 3.65 × 10¹² cm⁻² |
| B | $2Q$ = 4.00 × 10¹⁴ | $N_3=N(x_1)$ | 1.46 × 10¹³ cm⁻² |
| C | $2Q$ = 4.00 × 10¹⁴ | $N(x_1)$ | 0 |
| A | $Q$ = 2 × 10¹⁴ | deepest boron, $R_{\max}$ | 640 nm |

The readings $N_1,N_2,N_3$ have independent relative standard errors $\delta$ = 2 %. The standard error of $R_{\max}$ is 10 nm. Energy, doses and the depths $x_1,x_2$ are taken as free of error.

## Step 1: what the control wafer settles

Each ion is either channelled from the surface or random throughout. Write the profile as

$$C(x)=(Q-Q_{ch})P_1(x)+Q_{ch}P_2(x),$$

where $P_1$ and $P_2$ each have unit area. The premise is that random ions follow the same $P_1$ in all three wafers, and that wafer C has no channelled ions.

**Pause.** What does the zero reading of wafer C say about $N_1$, $N_2$ and $N_3$?

Taken as a true zero, it means that $P_1$ has no area beyond $x_1$. All three readings therefore count channelled boron alone.

## Step 2: the end of the channel

In the channel, let $dE/dx=-k\sqrt E$.

**Pause.** Which function of $E$ falls linearly with depth?

Dividing by $2\sqrt E$ gives $d\sqrt E/dx=-k/2$, so $\sqrt E=\sqrt{E_0}-kx/2$. An ion that stays in the channel stops at

$$R_{\max}=\frac{2\sqrt{E_0}}{k},\qquad k=\frac{2\sqrt{E_0}}{R_{\max}}.$$

The data give $k$ = 0.442 eV$^{1/2}$/nm. The stopping power at entry is $k\sqrt{E_0}=2E_0/R_{\max}$ = 62.5 eV/nm.

## Step 3: the tail

Let a channelled ion leave its channel with constant probability $1/L$ per unit depth, and let it stop where it leaves. Then

$$P_2(x)=\frac{e^{-x/L}}{L}\quad(0<x<R_{\max}),$$

and the surviving fraction $e^{-R_{\max}/L}$ stops at $R_{\max}$.

**Pause.** Does this deposit at the end spoil an exponential law for $N(x)$?

It completes the law. For $x<R_{\max}$,

$$N(x)=Q_{ch}\left[\int_x^{R_{\max}}\frac{e^{-y/L}}{L}\,dy+e^{-R_{\max}/L}\right]=Q_{ch}\,e^{-x/L}.$$

The two readings of wafer A therefore give

$$L=\frac{x_2-x_1}{\ln(N_1/N_2)},\qquad Q_{ch}(Q)=N_1e^{x_1/L}.$$

The results are $L$ = 138 nm and $Q_{ch}(Q)$ = 5.00 × 10¹³ cm⁻². A fraction 0.0095 of the channelled ions reaches $R_{\max}$.

## Step 4: saturation

Let the atoms displaced by each incoming ion block an effective area $1/Q_0$ at a random place. After dose $q$ the entry probability $p$ obeys $dp/dq=-p/Q_0$ with $p(0)=f_0$, so $p=f_0e^{-q/Q_0}$. Integration over the dose gives

$$Q_{ch}(Q)=f_0Q_0\left(1-e^{-Q/Q_0}\right).$$

Let $L$ be the same in wafers A and B.

**Pause.** Which combination of readings contains neither $f_0$ nor $L$?

The ratio $r=N_3/N_1$ does. With $u=Q/Q_0$,

$$r=\frac{1-e^{-2u}}{1-e^{-u}}=1+e^{-u},\qquad u=-\ln(r-1).$$

A positive $u$ requires $1<r<2$, and the data give $r$ = 1.45. Since $1-e^{-u}=2-r$,

$$Q_0=\frac{Q}{u},\qquad f_0=\frac{N_1e^{x_1/L}}{Q}\,\frac{u}{2-r}.$$

Hence $u$ = 0.808, $Q_0$ = 2.47 × 10¹⁴ cm⁻² and $f_0$ = 0.365. The effective blocked area per ion is 0.404 nm².

If a dual-Pearson fit assigns all channelled ions to its second curve, that curve has the weight

$$w=\frac{Q_{ch}}{Q}=f_0\,\frac{1-e^{-u}}{u}.$$

The weight is 0.250 for wafer A and 0.181 for wafer B. It falls although the channelled dose rises. At large dose the channelled dose tends to $f_0Q_0$ = 9.02 × 10¹³ cm⁻².

## Step 5: carry the errors through

Let $n_i=\ln N_i$ and keep terms of first order in the errors. For the length,

$$\frac{dL}{L}=-\frac{dn_1-dn_2}{\ln(N_1/N_2)},\qquad \frac{\sigma_L}{L}=\frac{\sqrt2\,\delta}{\ln(N_1/N_2)}.$$

For the saturation, $du=-dr/(r-1)$ and $dr=r(dn_3-dn_1)$. Because $r/(r-1)=1+e^u$,

$$du=(1+e^u)(dn_1-dn_3),\qquad \frac{\sigma_{Q_0}}{Q_0}=\sqrt2\,\delta\,\frac{1+e^u}{u}.$$

For the entry probability, define

$$\beta=\frac{x_1}{x_2-x_1},\qquad G=(1+e^u)\left(\frac1u-\frac1{e^u-1}\right).$$

Differentiating $\ln f_0$ gives

$$\frac{df_0}{f_0}=(1+\beta+G)\,dn_1-\beta\,dn_2-G\,dn_3,$$

$$\frac{\sigma_{f_0}}{f_0}=\delta\sqrt{(1+\beta+G)^2+\beta^2+G^2}.$$

**Pause.** Suppose that all three readings are also too high by one common factor. Which parameters change?

$L$ and $Q_0$ depend on ratios of readings and do not change. The three coefficients for $f_0$ add up to 1, so $f_0$ rises by that same factor.

**Pause again.** Is the product $f_0Q_0$ less certain than its factors?

The errors of the factors are correlated, so they must be combined before squaring. With $H=(e^u+1)/(e^u-1)$,

$$\frac{d(f_0Q_0)}{f_0Q_0}=(1+\beta-H)\,dn_1-\beta\,dn_2+H\,dn_3.$$

Here the product is better determined than either factor.

| Quantity | Inferred value | Relative standard error |
|---|---|---|
| $k$ | 0.442 eV$^{1/2}$/nm | 1.6 % |
| $L$ | 138 nm | 2.8 % |
| $Q_0$ | 2.47 × 10¹⁴ cm⁻² | 11 % |
| $f_0$ | 0.365 | 9.0 % |
| $f_0Q_0$ | 9.02 × 10¹³ cm⁻² | 6.1 % |

The error of $k$ follows from $\sigma_k/k=\sigma_{R_{\max}}/R_{\max}$.

## Step 6: choose a better pair of doses

Keep the doses in the ratio 1 to 2 and keep $\delta$ fixed.

**Pause.** Should the pair of doses be moved up or down to sharpen $Q_0$?

The factor $(1+e^u)/u$ grows without bound both as $u\to0$ and as $u\to\infty$. Its derivative vanishes when

$$(u-1)e^u=1,\qquad u_*=1+W(1/e),$$

where $W$ is the principal branch of the Lambert function. The left side increases for $u>0$, so this is the single minimum. There $1+e^{u_*}=u_*e^{u_*}$, and the smallest relative error is $\sqrt2\,\delta\,e^{u_*}$.

Numerically $u_*$ = 1.28. The doses should move up: the lower one to 3.16 × 10¹⁴ cm⁻² and the higher one to twice that. The relative standard error of $Q_0$ would then be 10 %, compared with 11 % for the present pair.